> **Statement.** Every crystallographic point group is a rotation group $G$, or $G\times\{1,-1\}$, or $H\cup(-1)(G\setminus H)$ with $H$ of index 2 in $G$. The three kinds supply 11 + 11 + 10 = 32 classes. The 11 classes that contain the inversion are the Laue classes, and 10 classes are polar.

The comments below are attached to phrases of this statement. Comments 1 to 3 fix terms for both derivations, A1 to A6 form the first derivation, and B1 to B6 the second. The class $\bar{4}2m$, that of chalcopyrite CuInSe₂, is the worked case.

## Terms

**1. "point group", "class".** A point group $K$ is a finite subgroup of $O(3)$ that maps some three-dimensional lattice onto itself. Two point groups belong to one class if they are conjugate in $O(3)$. Since $-1$ commutes with everything, conjugation by $-R$ equals conjugation by $R$, so rotations suffice to compare groups. The symbol $n$ denotes a rotation by $2\pi/n$, $\bar{n}$ its product with $-1$, and $m=\bar{2}$ a mirror whose normal is the axis of the half-turn.

**2. "crystallographic".** In a lattice basis a symmetry operation has an integer matrix, hence an integer trace. A rotation by $\varphi$ has trace $1+2\cos\varphi$, so $\cos\varphi\in\{-1,-\tfrac12,0,\tfrac12,1\}$, and its order is 1, 2, 3, 4 or 6. The inversion maps every lattice onto itself. If $g$ is improper and preserves a lattice, so does the rotation $-g$, which must then have one of the same orders.

**3. "Laue classes", "polar".** For a real scattering density $\rho$ take $F(\mathbf h)=\int\rho(\mathbf r)\,e^{2\pi i\mathbf h\cdot\mathbf r}\,d^3r$ over one cell, and kinematic intensities proportional to $|F|^2$. If $\rho(g\mathbf r+\mathbf t)=\rho(\mathbf r)$, substitution gives $F(g\mathbf h)=e^{2\pi i\,g\mathbf h\cdot\mathbf t}F(\mathbf h)$, so the intensities have the symmetry $g$. Since $\rho$ is real, $F(-\mathbf h)=F(\mathbf h)^*$, so they also have the symmetry $-1$. The Laue class of $K$ is the class of $K\cup(-1)K$. A class is polar if its groups leave some nonzero vector fixed.

## First derivation: signs on rotation groups

**A1. "a rotation group $G$".** The classification theorem for finite subgroups of $SO(3)$ lists the cyclic groups, the dihedral groups, and the rotation groups of the regular tetrahedron, octahedron and icosahedron, each type being one conjugacy class. Comment 2 removes the icosahedral group, which has fivefold axes, and limits the main axes of the rest. There remain

$$1,\;2,\;3,\;4,\;6,\;222,\;32,\;422,\;622,\;23,\;432 .$$

All 11 occur: 432 preserves a primitive cubic lattice, 622 a hexagonal one, and each of the other nine is a subgroup of one of these two.

**A2. "Every point group is …".** The missing step is a map. For $g\in K$ put $\phi(g)=\det(g)\,g$. In three dimensions $\det\phi(g)=\det(g)^4=1$, and $\phi(g)\phi(h)=\phi(gh)$. So $\phi$ is a homomorphism onto a rotation group $G$. As $\phi(g)=\pm g$, the groups $K$ and $G$ preserve the same lattices, and $G$ is on the list in A1.

The elements of $O(3)$ sent to 1 are $1$ and $-1$. This leaves two cases.

- If $-1\in K$, then $K$ contains both $R$ and $-R$ for each $R\in G$, and $K=G\times\{1,-1\}$.
- If $-1\notin K$, then $\phi$ is one-to-one. Each $R\in G$ comes from one element $\chi(R)R$ of $K$, where $\chi(R)=\pm1$ is its determinant. Determinants multiply, so $\chi(RS)=\chi(R)\chi(S)$.

In the second case $\chi=1$ throughout gives $K=G$. Otherwise the rotations with $\chi=1$ form a subgroup $H$ of index 2, and $K=H\cup(-1)(G\setminus H)$. Conversely, an index-2 subgroup defines such a $\chi$, and $R\mapsto\chi(R)R$ is a homomorphism, so the set so built is closed under products.

**A3. "with $H$ of index 2".** Counting these subgroups means counting sign functions. In a cyclic group of order $n$ the generator may have sign $-1$ if $n$ is even. The other six groups have generators $a,b$ with the defining relations $a^p=b^q=(ab)^r=1$, where $(p,q,r)$ is

- (2,2,2) for 222, (3,2,2) for 32, (4,2,2) for 422,
- (6,2,2) for 622, (3,3,2) for 23, (4,3,2) for 432.

With $s=\chi(a)$ and $t=\chi(b)$, the number of sign functions, including $\chi=1$, is

$$N(p,q,r)=\sum_{s=\pm1}\sum_{t=\pm1}\frac{1+s^p}{2}\,\frac{1+t^q}{2}\,\frac{1+(st)^r}{2}.$$

In the order above $N$ is 4, 2, 4, 4, 1, 2. Removing $\chi=1$ from each group leaves 14 subgroups of index 2 in all.

**A4. "10".** Since $G=\phi(K)$ and $H=K\cap SO(3)$, two mixed groups are conjugate exactly when a rotation carries one pair $(G,H)$ to the other. Three coincidences follow.

- In 222 a threefold rotation about $[111]$ permutes the three subgroups 2. Three become one.
- In 422 a rotation by $\pi/4$ about the main axis preserves the group and exchanges its two subgroups 222. Two become one.
- In 622 a rotation by $\pi/6$ about the main axis exchanges the two subgroups 32. Two become one.

The remaining subgroup 4 of 422, and 6 of 622, differs in type from the exchanged pair. Four subgroups are thereby struck off, and 10 pairs remain. The symbol of $K$ arises by turning each rotation outside $H$ into its barred partner.

| $G$ | $G\times\{1,-1\}$ | $H$ and resulting mixed group |
|---|---|---|
| 1 | $\bar1$ | none |
| 2 | $2/m$ | 1: $m$ |
| 3 | $\bar3$ | none |
| 4 | $4/m$ | 2: $\bar4$ |
| 6 | $6/m$ | 3: $\bar6$ |
| 222 | $mmm$ | 2: $mm2$ |
| 32 | $\bar3m$ | 3: $3m$ |
| 422 | $4/mmm$ | 4: $4m\mathit m$; 222: $\bar42m$ |
| 622 | $6/mmm$ | 6: $6m\mathit m$; 32: $\bar62m$ |
| 23 | $m\bar3$ | none |
| 432 | $m\bar3m$ | 23: $\bar43m$ |

The three kinds are disjoint: the first has no improper element, the second contains $-1$, and the third has improper elements without $-1$. The total is 11 + 11 + 10 = 32.

**A5. "$\bar42m$ from 422 and 222", written out.** Let $a:(x,y,z)\mapsto(-y,x,z)$ and $b:(x,y,z)\mapsto(x,-y,-z)$ generate 422. Choose $\chi(a)=-1$, $\chi(b)=1$. Then $H=\{1,a^2,b,a^2b\}$ is the group 222 with axes along $x,y,z$, and its images of a point are

$$(x,y,z),\;(-x,-y,z),\;(x,-y,-z),\;(-x,y,-z).$$

The other four rotations, multiplied by $-1$, give

$$(y,-x,-z),\;(-y,x,-z),\;(-y,-x,z),\;(y,x,z).$$

The first two are the operations $\bar4$ and its inverse; the last two are mirrors with normals along $[110]$ and $[1\bar10]$. The choice $\chi(a)=\chi(b)=-1$ puts the half-turns on the diagonals and the mirror normals on $x$ and $y$. That is $\bar4m2$, the same class turned by $\pi/4$.

**A6. "Laue", "polar".** By A2, $K\cup(-1)K=G\times\{1,-1\}$ for all three kinds. Hence there is one Laue class per $G$, 11 in all, and each row of the table is one Laue class with its members. The class $\bar42m$ shares $4/mmm$ with 422 and $4m\mathit m$.

A group containing $-1$ fixes no nonzero vector. A rotation group fixes one if it is cyclic: five classes. A mixed group fixes $\mathbf v$ if $H$ fixes $\mathbf v$ and every rotation in $G\setminus H$ reverses it. A rotation that reverses $\mathbf v$ is a half-turn about an axis normal to $\mathbf v$. So $H$ is cyclic about $\mathbf v$ and $G\setminus H$ consists of half-turns normal to it, which selects $m$, $mm2$, $3m$, $4m\mathit m$, $6m\mathit m$. The polar classes number 5 + 5 = 10. In $\bar42m$ the eight images in A5 add up to zero, whereas a fixed vector would add up to eight times itself.

## Second derivation: folding the sphere

**B1. "Every point group", without $G$ and $H$.** Let $K$ act on the unit sphere and identify points that $K$ maps into each other. The result is a compact connected surface $Q$. The stabiliser of a point acts on the tangent plane there, so it is one of the following:

- a cyclic group of order $n$, which gives a cone point of order $n$ in $Q$ if $n\ge2$;
- a single mirror, which gives a boundary point;
- a group of order $2k$ generated by $k\ge2$ mirrors, which gives a corner of order $k$ on the boundary.

Divide the sphere into cells that $K$ permutes, with the special points as vertices and the mirror circles along edges, fine enough that an element mapping a cell to itself fixes it pointwise. A cell of $Q$ with stabiliser order $w$ has $|K|/w$ copies on the sphere. The alternating count of vertices, edges and faces on the sphere is 2. Ordinary boundary vertices and edges have weight $\tfrac12$, and a closed boundary curve has as many edges as vertices, corners included. Corners have weight $1/(2k)$. Therefore

$$\frac{2}{|K|}=\chi(Q)-\sum_i\Big(1-\frac1{n_i}\Big)-\frac12\sum_j\Big(1-\frac1{k_j}\Big),$$

where $\chi(Q)$ is the Euler characteristic. It must be positive. By the classification of compact surfaces $Q$ is a sphere ($\chi=2$), a disc ($\chi=1$) or a projective plane ($\chi=1$).

**B2. Solutions on the sphere.** Each cone point costs at least $\tfrac12$, so there are at most three.

- None: $|K|=1$.
- One: $|K|=2n/(n+1)<2$, against $n\le|K|$. Impossible.
- Two: $2/|K|=1/n+1/n'$ with $n,n'\le|K|$ forces $n=n'=|K|$.
- Three, in ascending order: $1/n_1+1/n_2+1/n_3>1$ forces $n_1=2$, and then $(2,2,n)$, $(2,3,3)$, $(2,3,4)$ or $(2,3,5)$.

**B3. Solutions on the disc and the projective plane.** Two cone points would cost at least 1, so there is at most one.

On a disc without cone points the equation becomes $4/|K|=2-\sum_j(1-1/k_j)$, with $2k_j\le|K|$. The reasoning of B2 gives no corner, two equal corners, or the same four kinds of triple. A single corner would need $|K|=4k/(k+1)<4$, against $2k\le|K|$.

On a disc with one cone point $n$ there may be no corner, which gives $|K|=2n$. One corner $k$ requires $1/n>\tfrac12(1-1/k)$: either $n=2$ with any $k$, or $n=3$ with $k=2$. Two corners cost at least $\tfrac12$ and leave nothing.

On a projective plane there is no cone point or one of order $n$, and $|K|=2n$ with $n\ge1$.

**B4. From surfaces to groups.** A theorem on spherical orbifolds says that two such quotients with the same surface, cone orders and corner orders are isometric. The isometry lifts to the sphere and conjugates one group into the other. One concrete group per solution therefore settles its class. Groups of rotations give the sphere, groups with mirrors a disc, and groups with improper elements but no mirrors a projective plane; the orders are read from the axes and mirrors.

Only two families need a further lattice test. Let $s$ be a rotation by $\pi/n$ followed by reflection in the plane normal to the axis. Then $-s$ is a rotation by $\pi+\pi/n$, with trace $1+2\cos(\pi+\pi/n)$. For $n=1,2,3$ this is 3, 1, 0. For $n=4$ and $n=6$ it is −0.414 and −0.732, not integers. So $n\le3$ wherever $s$ occurs.

| $Q$: cones; corners | Order | Classes | Number |
|---|---|---|---|
| sphere: $n,n$ | $n$ | 1, 2, 3, 4, 6 | 5 |
| sphere: $2,2,n$ | $2n$ | 222, 32, 422, 622 | 4 |
| disc: none; $n,n$ | $2n$ | $m,mm2,3m,4m\mathit m,6m\mathit m$ | 5 |
| disc: $n$; none | $2n$ | $2/m,\bar6,4/m,6/m$ | 4 |
| disc: none; $2,2,n$ | $4n$ | $mmm,\bar62m,4/mmm,6/mmm$ | 4 |
| disc: $2$; $n$ (contains $s$) | $4n$ | $\bar42m,\bar3m$ | 2 |
| projective plane: $n$ (generated by $s$) | $2n$ | $\bar1,\bar4,\bar3$ | 3 |
| $2,3,3$ or $2,3,4$ as cones | 12, 24 | 23, 432 | 2 |
| $2,3,3$ or $2,3,4$ as corners | 24, 48 | $\bar43m,m\bar3m$ | 2 |
| disc: $3$; $2$ | 24 | $m\bar3$ | 1 |

Order 1 in the first, third and seventh rows means that the point is absent. Elsewhere $n\ge2$, which prevents double entries. The triple $(2,3,5)$ is excluded by its fivefold axes. All entries preserve a lattice, being subgroups of $m\bar3m$ or $6/mmm$. The last column adds up to 32.

**B5. The chalcopyrite class on this route.** In $\bar42m$ two mirrors cross on the main axis, whose ends are exchanged by $\bar4$: one corner of order 2. The half-turn axes along $x$ and $y$ lie on no mirror, and their four ends form one orbit: one cone point of order 2. The equation reads $2/|K|=1-\tfrac12-\tfrac14$, so $|K|=8$, in agreement with the eight operations in A5.

**B6. "Laue", "polar" again.** A Laue class contains $-1$, and a group containing $-1$ is its own Laue class. In the fourth and fifth rows $-1$ is the horizontal mirror times a half-turn about the main axis, present for even $n$: six classes. In the rows with $s$ it is an odd power of $s$, present for odd $n$: $\bar3m$, $\bar1$, $\bar3$. The groups $m\bar3$ and $m\bar3m$ contain it. The group $\bar43m$ does not, since $-\bar4$ would be a fourfold rotation, which it lacks. The sum is 6 + 3 + 2 = 11.

A fixed vector means a point of the sphere whose stabiliser is all of $K$. Comparing stabiliser orders with $|K|$ selects the first and third rows: 5 + 5 = 10 polar classes.

## What each route assumes

**Both** use comments 1 to 3: finite groups in three dimensions, a lattice preserved by the group, classes taken up to conjugation, and, for the diffraction meaning of the Laue class, a real density with kinematic intensities.

**The first** assumes the classification of finite rotation groups and the defining relations in A3. It needs $\det(-1)=-1$, which holds in odd dimensions.

**The second** assumes the classification of compact surfaces and the theorem that the surface together with its cone and corner orders fixes a spherical quotient up to isometry. It uses neither the list in A1 nor the subgroups of index 2.